# Why an erfc tracer profile does not prove concentration-independent zinc diffusion

Two crystals of GaAs, uniformly doped with zinc at \(1\times10^{19}\) and \(2\times10^{19}\ \mathrm{cm^{-3}}\), are annealed for one hour against sources of tracer zinc. In a numerical model of the process, each tracer profile follows a complementary error function to within \(10^{-4}\) of the doping level. Yet the fitted diffusivities are \(1.00\times10^{-11}\) and \(3.99\times10^{-11}\ \mathrm{cm^2/s}\). Doubling the zinc concentration has multiplied the diffusivity by four, and neither profile shows any trace of it.

An erfc is the solution of the diffusion equation with a constant diffusivity, so it is tempting to read it as evidence that zinc diffusion does not depend on concentration. The two crystals are a counter-example. What the erfc does establish follows from the kinetics.

## The model

Zinc on a gallium site, \(\mathrm{Zn_s^-}\), is an immobile acceptor. A small fraction of the zinc is interstitial, \(\mathrm{Zn_i}^{j+}\), and mobile. The two forms exchange by kick-out, in which an interstitial zinc atom takes a gallium site and releases a gallium self-interstitial, here doubly positive:

\[
\mathrm{Zn_i}^{j+}\rightleftharpoons \mathrm{Zn_s^-}+\mathrm{I}^{2+}+(j-1)\,h^+ .
\]

The charge balances, since \(-1+2+(j-1)=j\). The main example takes \(j=1\), for which no holes appear in the reaction.

Let \(s\) and \(i\) be the concentrations of substitutional and interstitial zinc, \(C_I\) that of self-interstitials and \(p\) that of holes. The net rate of the reaction per unit volume is

\[
R=k_f\,i-\kappa\,s,\qquad \kappa=k_b\,C_I\,p^{\,j-1}.
\]

Here \(k_f\) is the rate at which an interstitial zinc atom becomes substitutional, and \(\kappa\) is the rate at which a substitutional atom is set free again.

Temperature and arsenic pressure are fixed. Holes are treated as nondegenerate, the crystal as locally neutral, and the isotopes as kinetically identical. Before the anneal the crystal is in equilibrium.

## Where the concentration dependence comes from

In equilibrium \(R=0\), so

\[
\frac{i}{s}=\frac{\kappa}{k_f}=\frac{k_b}{k_f}\,C_I\,p^{\,j-1}.
\]

The equilibrium concentration of neutral self-interstitials is fixed by temperature and arsenic pressure. Since \(\mathrm{I}^0+2h^+\rightleftharpoons\mathrm{I}^{2+}\), mass action gives \(C_I\propto p^2\). Therefore

\[
r\equiv\frac{i}{s}\propto p^{2}\,p^{\,j-1}=p^{\,j+1}.
\]

The self-interstitial charge cancels. Had it been \(k\), the reaction would have released \(j+1-k\) holes and \(C_I\) would have varied as \(p^k\), with the same product \(p^{\,j+1}\).

The hole density follows from neutrality. With the minority species neglected, \(p=n+s\), where \(n=n_i^2/p\) is the electron density and \(n_i\) the intrinsic density. Multiplication by \(p\) gives \(p^2-sp-n_i^2=0\), whose positive root is

\[
p=\tfrac12\left(s+\sqrt{s^2+4n_i^2}\right).
\]

When \(s\gg n_i\), this is \(p\simeq s\), and the mobile fraction rises as \(s^{\,j+1}\). Zinc makes the crystal p-type, and the holes favour the positively charged interstitial form of zinc.

## What the tracer obeys

**Statement.** Let the crystal contain total zinc at the uniform level \(C_0\), and let the source be in equilibrium with that same level but supply tracer zinc. If each zinc atom is exchanged many times during the anneal and \(r\ll1\), the tracer profile is

\[
s^*(x,t)=C_0\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{D^*t}}\right),\qquad
D^*=D_i\,r(C_0)\propto p(C_0)^{\,j+1},
\]

where \(D_i\) is the diffusivity of interstitial zinc. The form of the profile does not depend on how \(r\) varies with concentration.

**The total stays uniform.** Label the isotopes by \(q\): the original zinc and the tracer. Each obeys

\[
\frac{\partial s_q}{\partial t}=k_f i_q-\kappa s_q,\qquad
\frac{\partial i_q}{\partial t}=-\frac{\partial J_q}{\partial x}-k_f i_q+\kappa s_q ,
\]

with the same \(k_f\) and \(\kappa\). The self-interstitials obey

\[
\frac{\partial C_I}{\partial t}=-\frac{\partial J_I}{\partial x}+\sum_q\left(k_f i_q-\kappa s_q\right).
\]

Add the zinc equations over the isotopes. The totals obey equations of the same form, and the uniform state \(s=C_0\), \(i=rC_0\), with uniform \(C_I\) and \(p\), solves them: there are no gradients, hence no fluxes, and \(k_f i-\kappa s=0\). It agrees with the initial state and with the source, which supplies the same total \(i\) and \(C_I\). Tracer atoms enter and original atoms leave, but the total does not change.

**The tracer equation is linear.** Because \(p\) and \(C_I\) are constant, so is \(\kappa\), and there is no electric field. The tracer flux is then \(-D_i\,\partial i^*/\partial x\). Adding the two tracer equations removes the exchange terms:

\[
\frac{\partial}{\partial t}(s^*+i^*)=D_i\frac{\partial^2 i^*}{\partial x^2}.
\]

The equation for \(s^*\) can be solved for \(i^*\). Since \(\kappa/k_f=r\),

\[
i^*=r s^*+\frac1{k_f}\frac{\partial s^*}{\partial t}.
\]

The last term, relative to the first, is \((1/\kappa)\,\partial\ln s^*/\partial t\). Within a few diffusion lengths of the surface this is of order \(1/N\), where

\[
N=\kappa t=k_f r t
\]

is the mean number of times a substitutional atom is set free during the anneal. The estimate worsens in the far tail, where \(\partial\ln s^*/\partial t\) is larger. For \(N\gg1\) we may put \(i^*=rs^*\), which gives

\[
(1+r)\frac{\partial s^*}{\partial t}=D_i r\frac{\partial^2 s^*}{\partial x^2}
\quad\Longrightarrow\quad
\frac{\partial s^*}{\partial t}\simeq D^*\frac{\partial^2 s^*}{\partial x^2},
\]

because \(r\ll1\).

**The solution.** Put \(s^*=C_0f(\eta)\) with \(\eta=x/(2\sqrt{D^*t})\). Then \(\partial\eta/\partial t=-\eta/(2t)\) and \((\partial\eta/\partial x)^2=1/(4D^*t)\), so

\[
-\frac{\eta}{2t}f'=D^*\frac{1}{4D^*t}f''
\quad\Longrightarrow\quad f''+2\eta f'=0 .
\]

Hence \(f'=A e^{-\eta^2}\). The source fixes \(f(0)=1\), and far inside \(f(\infty)=0\). Integration from zero to infinity gives \(A\sqrt\pi/2=-1\), so

\[
f=1-\frac{2}{\sqrt\pi}\int_0^\eta e^{-u^2}\,du=\mathrm{erfc}\,\eta .
\]

This completes the proof. The function \(r\) entered through one number, its value at \(C_0\). Along the profile the tracer concentration falls from \(C_0\) to zero, but the total zinc concentration does not fall at all. The profile therefore tests whether diffusivity depends on isotopic composition. It cannot test whether diffusivity depends on the amount of zinc.

## The numbers of the counter-example

The reference crystal has \(C_0=1\times10^{19}\ \mathrm{cm^{-3}}\), \(n_i=2\times10^{17}\ \mathrm{cm^{-3}}\), \(r=10^{-4}\) and \(D^*=1\times10^{-11}\ \mathrm{cm^2/s}\). In 3600 s the diffusion length is

\[
\sqrt{D^*t}=\sqrt{3.6\times10^{-8}\ \mathrm{cm^2}}=1.90\ \mathrm{\mu m}.
\]

The full kinetic equations for both isotopes, the self-interstitials and the field were integrated with a constant \(D_i\) for interstitial zinc; neither the erfc nor the formula for \(D^*\) was inserted. For \(j=1\), fits of the tracer profiles gave:

| \(C_0\) (\(\mathrm{cm^{-3}}\)) | fitted \(D^*\) (\(\mathrm{cm^2/s}\)) |
|---|---|
| \(5\times10^{18}\) | \(2.50\times10^{-12}\) |
| \(1\times10^{19}\) | \(9.99\times10^{-12}\) |
| \(2\times10^{19}\) | \(3.99\times10^{-11}\) |

The largest departure from an erfc in the three profiles is 0.00015 of \(C_0\). The logarithmic slope between the outer backgrounds is

\[
\frac{\ln(3.988\times10^{-11}/2.503\times10^{-12})}{\ln 4}=2.00,
\]

as expected from \(j+1=2\).

A second model has \(j=2\), with the same \(r\) and \(D^*\) at the reference concentration. There its tracer profile differs from that of the first model by at most 0.00014 of \(C_0\). At \(2\times10^{19}\ \mathrm{cm^{-3}}\), however, its fitted diffusivity is \(7.94\times10^{-11}\ \mathrm{cm^2/s}\), and the slope is 2.99. One anneal cannot distinguish the two laws; a second anneal at another background does.

That last diffusivity is 0.7% below the simple formula. At this background \(r\) has grown to \(8\times10^{-4}\) and \(C_I/C_0\) to \(2\times10^{-4}\). Their positive charges lower \(p\) by a fraction \(2(8+2)\times10^{-4}=0.2\%\), and hence \(p^3\) by 0.6%. The neglected factor \(1/(1+r)\) supplies a further 0.08%, and the small remainder is comparable with the error of the mesh.

## When the background is not uniform

Now let zinc enter a crystal whose initial doping lies far below \(n_i\). Total zinc and hole density vary with depth, and a field appears. With negligible hole current, hole drift balances hole diffusion, and the Einstein relation gives

\[
E=\frac{k_BT}{e}\frac{\partial\ln p}{\partial x}.
\]

An interstitial of charge \(+je\) has the flux

\[
J=-D_i\frac{\partial i}{\partial x}+\frac{jeD_i}{k_BT}iE
=-D_i\,i\left(\frac{\partial\ln i}{\partial x}-j\frac{\partial\ln p}{\partial x}\right).
\]

Suppose that zinc exchange is again fast, so that \(i/s=\kappa/k_f\) locally, and that self-interstitials move fast enough to remain in equilibrium. Write \(C\) for the total zinc, nearly all of it substitutional. Then \(i\propto C\,p^{\,j+1}\), and

\[
J=-D_i\,i\left[\frac{\partial\ln C}{\partial x}+(j+1-j)\frac{\partial\ln p}{\partial x}\right]
=-D_i\frac{i}{C}\left(1+\frac{d\ln p}{d\ln C}\right)\frac{\partial C}{\partial x}.
\]

From \(C=p-n_i^2/p\) we have \(dC/dp=1+n_i^2/p^2\). Therefore

\[
\frac{d\ln p}{d\ln C}=\frac{C}{p\,(dC/dp)}=\frac{C}{p+n_i^2/p}
=\frac{C}{\sqrt{C^2+4n_i^2}},
\]

where the last step uses \((p+n)^2=(p-n)^2+4pn\) with \(pn=n_i^2\). The chemical diffusivity is

\[
D_{\rm chem}(C)=D^*(C)\left[1+\frac{C}{\sqrt{C^2+4n_i^2}}\right].
\]

For \(C\gg n_i\) it is \(2D^*(C)\), whatever the value of \(j\). The factor two comes from the hole gradient, which is absent in the tracer experiment.

This diffusivity can be recovered from a chemical profile. With constant surface concentration and constant initial doping \(C_b\), the profile depends on \(x/\sqrt t\), so \(\partial C/\partial t=-(x/2t)\,\partial C/\partial x\). Integrating the diffusion equation from deep inside the crystal, where the gradient vanishes, to depth \(x\) gives the Boltzmann–Matano relation

\[
D_{\rm chem}(C)=-\frac1{2t}\frac{dx}{dC}\int_{C_b}^{C}x\,dC' .
\]

Applied to the profile from the full kinetics with \(j=1\), it gives \(4.97\times10^{-12}\ \mathrm{cm^2/s}\) at \(5\times10^{18}\ \mathrm{cm^{-3}}\) and \(1.60\times10^{-11}\ \mathrm{cm^2/s}\) at \(9\times10^{18}\ \mathrm{cm^{-3}}\). The formula gives \(5.00\times10^{-12}\) and \(1.62\times10^{-11}\). Here the concentration on the axis is total zinc, and the dependence is visible.

The shape changes as well. Near a front moving at speed \(v\), with little zinc ahead of it, the flux must supply \(vC\). For \(j=1\) and \(C\gg n_i\), write \(D_{\rm chem}=aC^2\). Then

\[
-aC^2\frac{\partial C}{\partial x}=vC
\quad\Longrightarrow\quad
\frac{\partial (C^2)}{\partial x}=-\frac{2v}{a},
\]

so \(C\propto\sqrt{x_f-x}\) close to the front position \(x_f\). The profile steepens as \(C\) falls. The approximation ends when \(C\) approaches \(n_i\), or earlier if the front becomes so steep that zinc exchange cannot keep pace with it. With the parameters used here exchange fails first, between about \(2\times10^{18}\) and \(1\times10^{18}\ \mathrm{cm^{-3}}\), still well above \(n_i\).

The depths show what happens if the reference tracer diffusivity is used as a constant for chemical in-diffusion. The surface concentration is \(1\times10^{19}\ \mathrm{cm^{-3}}\) in both cases:

| fraction of surface value | tracer erfc (µm) | chemical profile (µm) |
|---|---|---|
| 50% | 1.81 | 2.28 |
| 10% | 4.41 | 2.87 |
| 1% | 6.91 | 2.94 |

The erfc is too shallow at half height, because near the surface \(D_{\rm chem}\) is about twice the reference \(D^*\). At 1% it is too deep by a factor \(6.91/2.94=2.4\). The chemical depths near the front are reliable only to about one mesh spacing, 0.04 µm, so the small separation between the last two should not be read as a front width.

## Conditions and limits

**Few exchanges.** A uniform background does not by itself guarantee an erfc. Let \(N\ll1\) but \(k_ft\gg1\): most substitutional atoms are never set free, while the interstitial profile has time to become steady. The return term \(\kappa s^*\) can then be dropped, and

\[
D_i\frac{d^2i^*}{dx^2}=k_fi^*
\quad\Longrightarrow\quad
i^*=rC_0e^{-x/\lambda},\qquad \lambda=\sqrt{\frac{D_i}{k_f}} .
\]

Atoms accumulate on lattice sites at the rate \(k_fi^*\), so \(s^*=k_frt\,C_0e^{-x/\lambda}=NC_0e^{-x/\lambda}\). The neglected term is smaller than the retained one by \(\kappa s^*/(k_fi^*)=\kappa t=N\), which justifies dropping it.

Since \(D^*t/N=D_irt/(k_frt)=D_i/k_f\), the range is also \(\lambda=\sqrt{D^*t/N}\). In the reference crystal \(N=5000\), and \(\lambda=1897/\sqrt{5000}=26.8\ \mathrm{nm}\), much less than the diffusion length. With \(D^*\) and \(t\) held fixed, reducing \(N\) to 10 raises the largest erfc misfit to 0.014 of \(C_0\). At \(N=0.02\) the profile is exponential, with a fitted range of 13.5 µm against a predicted 13.4 µm.

**Light doping.** Differentiating \(D^*\propto p^{\,j+1}\) gives the slope at any background:

\[
\frac{d\ln D^*}{d\ln C_0}=(j+1)\frac{C_0}{\sqrt{C_0^2+4n_i^2}} .
\]

For \(C_0\ll n_i\) it tends to zero. Holes are then set by the crystal rather than by zinc, and \(D_{\rm chem}\) tends to \(D^*\). In this regime diffusion really is concentration-independent and, provided \(N\gg1\) still holds and self-interstitials stay close to equilibrium, chemical in-diffusion also gives an erfc. The shape of the tracer profile is then the same in both regimes, so it cannot tell which one applies. The condition on \(N\) matters, because \(N=k_frt\) falls with \(r\), as \(p^{\,j+1}\). With the \(j=1\) parameters used here and \(k_f\) unchanged, \(N\) for a one-hour anneal drops from 5000 in the reference crystal to about 2 when \(C_0\ll n_i\). That is too few exchanges for an erfc, and a much longer anneal would be needed.

**Slow self-interstitials.** Each net conversion of interstitial to substitutional zinc creates a self-interstitial. Chemical in-diffusion needs such net conversion; matched tracer exchange does not. The relevant ratio is \(D_IC_I/(D^*C_0)\), evaluated in the reference crystal, with \(D_I\) the self-interstitial diffusivity. Lowering it from 200 to 0.1 through \(D_I\) alone leaves the fitted tracer diffusivity unchanged to the four decimals printed. The half-depth of the chemical profile falls to 0.36 of its former value. The formula for \(D_{\rm chem}\) therefore requires fast self-interstitial transport, whereas the matched tracer result does not.

**Mismatched source.** If the source corresponds to a total 20% above the background, zinc flows in and the total is no longer uniform. An erfc fit then gives \(1.44\times10^{-11}\ \mathrm{cm^2/s}\), which is 44% above the reference value, with a largest misfit of 0.022 of the surface concentration. A fair-looking fit can thus hide a considerable error in the \(D^*\) assigned to the background concentration.

## Relation to real GaAs

The parameters are round values in the rough regime of heavily zinc-doped GaAs near 900 °C. They are not measurements, and the charge \(j=1\) is a choice, not a finding. At these dopings the holes are not fully nondegenerate. For a rough hole mass of half the electron mass, the activity that replaces \(p\) in mass action exceeds \(p\) by 5% at \(1\times10^{19}\ \mathrm{cm^{-3}}\) and by 11% at \(2\times10^{19}\ \mathrm{cm^{-3}}\). This raises the \(j=1\) slope between \(5\times10^{18}\) and \(2\times10^{19}\ \mathrm{cm^{-3}}\) from 2 to about 2.1. It leaves the matched tracer profile an erfc, because the activity is uniform. If \(D_i\) varies as the inverse square root of isotope mass, masses of 65.0 and 65.4 u change it by 0.3%. Ion pairing, band-gap narrowing and extended defects are left out, and their effect on the numbers has not been estimated.

To find the concentration dependence in an experiment of this kind, repeat the matched anneal at several backgrounds, with temperature and arsenic pressure fixed and \(N\gg1\) in each. The information lies in how the fitted \(D^*\) changes from one crystal to the next. The numerical output below lists the values for each case.

## Computed values

```
reference total Zn: 1.00e+19 cm^-3
reference tracer diffusivity: 1.00e-11 cm^2/s
anneal time: 3600 s; temperature: 1173 K
intrinsic density: 2.00e+17 cm^-3
diffusion length sqrt(D*t): 1.897 um
Zn_i/Zn_s at reference: 1.0e-04
I/Zn_s at reference: 1.0e-04
kick-outs per Zn atom: 5000
interstitial range lambda: 26.8 nm
j=1, C0=5.0e+18 cm^-3: fitted D*=2.503e-12 cm^2/s, formula 2.506e-12
  largest erfc misfit: 0.00015 of C0
j=1, C0=1.0e+19 cm^-3: fitted D*=9.988e-12 cm^2/s, formula 1.000e-11
  largest erfc misfit: 0.00007 of C0
j=1, C0=2.0e+19 cm^-3: fitted D*=3.988e-11 cm^2/s, formula 3.998e-11
  largest erfc misfit: 0.00005 of C0
j=2, C0=1.0e+19 cm^-3: fitted D*=9.982e-12 cm^2/s, formula 1.000e-11
  largest erfc misfit: 0.00007 of C0
j=2, C0=2.0e+19 cm^-3: fitted D*=7.936e-11 cm^2/s, formula 7.993e-11
  largest erfc misfit: 0.00004 of C0
slope d ln D*/d ln C0: j=1 1.997, j=2 2.991
profile difference j=1 vs j=2 at reference: 0.00014 of C0
chemical D at 5.0e+18 cm^-3: Matano 4.969e-12, formula 5.004e-12 cm^2/s
chemical D at 7.0e+18 cm^-3: Matano 9.720e-12, formula 9.800e-12 cm^2/s
chemical D at 9.0e+18 cm^-3: Matano 1.602e-11, formula 1.620e-11 cm^2/s
depth at 50% of surface: tracer 1.81 um, chemical 2.28 um
depth at 10% of surface: tracer 4.41 um, chemical 2.87 um
depth at 1% of surface: tracer 6.91 um, chemical 2.94 um
depth ratio 10%/50%: tracer 2.440, chemical 1.261
scaled I transport, fast and slow: 200.0, 0.1
slow I / fast I, tracer D*: 1.0000
slow I / fast I, chemical half-depth: 0.358
0.02 kick-outs per atom: exponential range 13.45 um, formula 13.42 um
10 kick-outs per atom: erfc misfit 0.0141 of C0
source 20% above background: fitted D* 1.436e-11 cm^2/s
  erfc misfit: 0.0219 of surface value
60 vs 120 cells: D* shift -0.11%, chemical half-depth shift -0.02%
rough hole mass: 0.50 m_e; Nv: 6.86e+19 cm^-3
hole activity factor at 1e19, 2e19 cm^-3: 1.053, 1.108
j=1 slope with hole degeneracy: 2.111
intrinsic Debye length (relative permittivity 13): 13.5 nm
isotope mass effect, 65.0 vs 65.4 u: 0.31%
```
